# Why folding an indirect valley does not make a strong emitter: a numerical check

```python
"""
Result under test: folding a conduction valley from Q to the zone centre leaves
its optical matrix element with the valence top equal to zero. A superlattice
potential W makes it nonzero, at first order through the Fourier component W(Q).
Model: chain of sites, spacing a, one s and one p orbital per site.
Es, Ep: site energies; t1, t2: s-s hoppings to first and second neighbours;
tp: p-p hopping; u: s-p hopping (odd in direction). Hartree atomic units.
Optical operator: v = i[H, x], x diagonal in the site basis.
Strength: squared modulus of the matrix element of v.
Supercell: N sites; W is diagonal, with separate profiles on s and p orbitals.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
a, N = 5.0, 5
Es, Ep, t2, tp, u = 0.08, -0.02, 0.01, 0.01, 0.01
Q = 2 * np.pi * 2 / N          # valley wavevector times a


def bloch(k, t1):
    """Primitive-cell Hamiltonian and velocity; k is wavevector times a."""
    h = 2j * u * np.sin(k)
    dh = 2j * u * np.cos(k)
    ham = np.array([[Es + 2*t1*np.cos(k) + 2*t2*np.cos(2*k), h],
                    [np.conj(h), Ep + 2*tp*np.cos(k)]])
    vel = a * np.array([[-2*t1*np.sin(k) - 4*t2*np.sin(2*k), dh],
                        [np.conj(dh), -2*tp*np.sin(k)]])
    return ham, vel


def valley_slope(t1):
    ham, vel = bloch(Q, t1)
    state = np.linalg.eigh(ham)[1][:, 1]
    return np.vdot(state, vel @ state).real


T1 = brentq(valley_slope, 0.02, 0.04, xtol=1e-15)


def supercell(ws, wp, q=0.0):
    """Real-space supercell Hamiltonian and i[H, x], built hop by hop."""
    ham = np.diag(np.ravel(np.column_stack((Es + ws, Ep + wp)))).astype(complex)
    vel = np.zeros_like(ham)
    hops = [(0, 0, 1, T1), (0, 0, -1, T1), (0, 0, 2, t2), (0, 0, -2, t2),
            (1, 1, 1, tp), (1, 1, -1, tp), (0, 1, 1, u), (0, 1, -1, -u),
            (1, 0, -1, u), (1, 0, 1, -u)]
    for j in range(N):
        for left, right, d, value in hops:
            row, col = 2*j + left, 2*((j + d) % N) + right
            term = value * np.exp(1j*q*d)
            ham[row, col] += term
            vel[row, col] += 1j * d * a * term
    assert np.allclose(ham, ham.conj().T) and np.allclose(vel, vel.conj().T)
    return ham, vel


def exact(ws, wp):
    """Energies and strengths from the valence top to all conduction states."""
    ham, vel = supercell(ws, wp)
    energy, states = np.linalg.eigh(ham)
    amplitude = states[:, N:].conj().T @ vel @ states[:, N-1]
    return energy, np.abs(amplitude)**2


def fourier(w, k):
    return np.mean(w * np.exp(-1j * k * np.arange(N)))


def first_order(ws, wp):
    """Strengths of lower and upper folded state, and the two parts at +Q."""
    def wmat(k):
        return np.diag([fourier(ws, k), fourier(wp, k)])
    h0, v0 = bloch(0.0, T1)
    e0, s0 = np.linalg.eigh(h0)
    top = s0[:, 0]
    folded, amplitudes, parts = [], [], []
    for K in (Q, -Q):
        hk, vk = bloch(K, T1)
        ek, sk = np.linalg.eigh(hk)
        c = sk[:, 1]
        via_zero = sum(np.vdot(c, wmat(K) @ s0[:, n])
                       * np.vdot(s0[:, n], v0 @ top) / (ek[1] - e0[n])
                       for n in range(2))
        via_valley = sum(np.vdot(c, vk @ sk[:, n])
                         * np.vdot(sk[:, n], wmat(K) @ top) / (e0[0] - ek[n])
                         for n in range(2))
        folded.append(c)
        amplitudes.append(via_zero + via_valley)
        parts.append((abs(via_zero), abs(via_valley), abs(via_zero + via_valley)))
    points = (Q, -Q)
    split = np.array([[np.vdot(folded[i], wmat(points[i] - points[j]) @ folded[j])
                       for j in range(2)] for i in range(2)])
    coefficients = np.linalg.eigh(split)[1]
    return np.abs(coefficients.conj().T @ np.array(amplitudes))**2, parts[0]


# The primitive crystal is indirect, with its valley at Q.
kgrid = np.linspace(0, np.pi, 2001)
bands = np.array([np.linalg.eigvalsh(bloch(k, T1)[0]) for k in kgrid])
assert np.argmax(bands[:, 0]) == 0
assert abs(kgrid[np.argmin(bands[:, 1])] - Q) < 0.002
Ev, Ec0 = np.linalg.eigvalsh(bloch(0.0, T1)[0])
EcQ = np.linalg.eigvalsh(bloch(Q, T1)[0])[1]

# Folding alone, and a uniform change of the crystal, give no emission.
zero = np.zeros(N)
e_fold, s_fold = exact(zero, zero)
assert np.allclose(e_fold[N:N+2], EcQ, atol=1e-12)
assert s_fold[:2].sum() < 1e-24
s_uniform = exact(zero + 0.004, zero - 0.003)[1]
assert s_uniform[:2].sum() < 1e-24
direct = s_fold[-1]            # highest state is the original one at k = 0
assert abs(e_fold[-1] - Ec0) < 1e-12
assert abs(direct - (2*u*a)**2) < 1e-12

# First-order amplitudes, state by state, without any inversion symmetry.
ws_any = 0.010 * np.array([1.0, 0.3, -0.8, 0.1, -0.6])
wp_any = 0.005 * np.array([0.2, -1.0, 0.5, 0.7, -0.4])
small = 1e-3
s_exact = exact(small*ws_any, small*wp_any)[1][:2]
s_pert = first_order(small*ws_any, small*wp_any)[0]
assert np.max(np.abs(s_exact - s_pert)) < 0.01 * s_pert.sum()

# Two layer orders with the same composition; averages removed.
DS, DP = 0.010, 0.005          # B minus A site-energy offsets, s and p
orders = {"BBAAA": np.array([1, 1, 0, 0, 0]) - 0.4,
          "BABAA": np.array([1, 0, 1, 0, 0]) - 0.4}
leading = {}
for name, shape in orders.items():
    s_small = exact(small*DS*shape, small*DP*shape)[1][:2].sum()
    s_first = first_order(small*DS*shape, small*DP*shape)[0].sum()
    assert abs(s_small / s_first - 1) < 0.01
    leading[name] = s_small
order_gain = leading["BABAA"] / leading["BBAAA"]
gain_formula = (np.cos(Q) / np.cos(Q/2))**2
assert abs(order_gain / gain_formula - 1) < 0.01

# Without the harmonic at Q the strength starts at fourth order in W.
wave = np.cos(2*np.pi*np.arange(N)/N)
assert abs(fourier(wave, Q)) < 1e-14
s_one = exact(0.002*DS*wave, 0.002*DP*wave)[1][:2].sum()
s_two = exact(0.004*DS*wave, 0.004*DP*wave)[1][:2].sum()
quartic = s_two / s_one
assert abs(quartic - 16) < 0.8

# Full-strength superlattices: direct gap, one bright and one dark state.
results = {}
qgrid = np.linspace(0, np.pi/N, 101)
for name, shape in orders.items():
    for sign in (1, -1):
        ws, wp = sign*DS*shape, sign*DP*shape
        energy, strength = exact(ws, wp)
        mini = np.array([np.linalg.eigvalsh(supercell(ws, wp, q)[0])
                         for q in qgrid])
        assert np.argmin(mini[:, N]) == 0 and np.argmax(mini[:, N-1]) == 0
        assert min(strength[:2]) < 1e-20 < max(strength[:2])
        results[name, sign] = (energy, strength)
lower_bright = [results["BBAAA", s][1][0] > results["BBAAA", s][1][1]
                for s in (1, -1)]
assert lower_bright[0] != lower_bright[1]

print(f"site spacing a = {a:.1f} bohr; sites per period = {N}")
print(f"Es, Ep = {Es:.3f}, {Ep:.3f} hartree")
print(f"t2, tp, u = {t2:.3f}, {tp:.3f}, {u:.3f} hartree")
print(f"solved hopping t1 = {T1:.6f} hartree")
print(f"valley position Q a / pi = {Q/np.pi:.3f}")
print(f"indirect gap = {EcQ-Ev:.5f} hartree = {(EcQ-Ev)*HARTREE_EV:.3f} eV")
print(f"direct gap at k=0 = {Ec0-Ev:.5f} hartree = {(Ec0-Ev)*HARTREE_EV:.3f} eV")
print(f"direct strength at k=0 = {direct:.6f} a.u.")
print(f"folded only, summed strength = {s_fold[:2].sum():.1e} a.u. (rounding)")
print(f"uniform change, summed strength = {s_uniform[:2].sum():.1e} a.u. (rounding)")
print(f"offsets B-A: s {DS:.3f}, p {DP:.3f} hartree")
for name, shape in orders.items():
    print(f"{name}: |W(Q)|/offset = {abs(fourier(shape, Q)):.4f}, "
          f"|W(2Q)|/offset = {abs(fourier(shape, 2*Q)):.4f}")
parts = first_order(DS*orders["BBAAA"], DP*orders["BBAAA"])[1]
print(f"BBAAA first-order |amplitude| at +Q via k=0: {parts[0]:.3e} a.u.")
print(f"BBAAA first-order |amplitude| at +Q via Q: {parts[1]:.3e} a.u.")
print(f"BBAAA first-order |total amplitude| at +Q: {parts[2]:.3e} a.u.")
print("BBAAA summed strength (a.u.): scale of W, exact, first order")
for scale in (0.01, 0.1, 0.5, 1.0):
    ws, wp = scale*DS*orders["BBAAA"], scale*DP*orders["BBAAA"]
    print(f"  {scale:.2f}  {exact(ws, wp)[1][:2].sum():.4e}"
          f"  {first_order(ws, wp)[0].sum():.4e}")
print(f"small-W strength ratio BABAA/BBAAA = {order_gain:.3f}, "
      f"formula {gain_formula:.3f}")
print(f"no harmonic at Q: strength factor on doubling W = {quartic:.3f}")
print("full W: order, sign, state, transition energy (hartree), strength (a.u.),")
print("  strength/direct, rate/direct")
for (name, sign), (energy, strength) in results.items():
    for i, label in enumerate(("lower", "upper")):
        omega = energy[N+i] - energy[N-1]
        relative = strength[i] / direct
        rate = relative * omega / (Ec0 - Ev)
        print(f"  {name} {sign:+d} {label} {omega:.5f} {strength[i]:.3e}"
              f" {relative:.3e} {rate:.3e}")
print("all good")
```

Running it gives:

```
site spacing a = 5.0 bohr; sites per period = 5
Es, Ep = 0.080, -0.020 hartree
t2, tp, u = 0.010, 0.010, 0.010 hartree
solved hopping t1 = 0.028029 hartree
valley position Q a / pi = 0.800
indirect gap = 0.04258 hartree = 1.159 eV
direct gap at k=0 = 0.15606 hartree = 4.247 eV
direct strength at k=0 = 0.010000 a.u.
folded only, summed strength = 8.5e-34 a.u. (rounding)
uniform change, summed strength = 1.2e-35 a.u. (rounding)
offsets B-A: s 0.010, p 0.005 hartree
BBAAA: |W(Q)|/offset = 0.1236, |W(2Q)|/offset = 0.3236
BABAA: |W(Q)|/offset = 0.3236, |W(2Q)|/offset = 0.1236
BBAAA first-order |amplitude| at +Q via k=0: 1.077e-03 a.u.
BBAAA first-order |amplitude| at +Q via Q: 1.445e-03 a.u.
BBAAA first-order |total amplitude| at +Q: 2.522e-03 a.u.
BBAAA summed strength (a.u.): scale of W, exact, first order
  0.01  1.2768e-09  1.2724e-09
  0.10  1.3160e-07  1.2724e-07
  0.50  3.7175e-06  3.1810e-06
  1.00  1.6840e-05  1.2724e-05
small-W strength ratio BABAA/BBAAA = 6.852, formula 6.854
no harmonic at Q: strength factor on doubling W = 16.006
full W: order, sign, state, transition energy (hartree), strength (a.u.),
  strength/direct, rate/direct
  BBAAA +1 lower 0.03904 1.684e-05 1.684e-03 4.212e-04
  BBAAA +1 upper 0.04491 5.086e-34 5.086e-32 1.464e-32
  BBAAA -1 lower 0.03877 3.009e-34 3.009e-32 7.477e-33
  BBAAA -1 upper 0.04529 8.461e-06 8.461e-04 2.456e-04
  BABAA +1 lower 0.04083 3.009e-34 3.009e-32 7.874e-33
  BABAA +1 upper 0.04334 9.125e-05 9.125e-03 2.534e-03
  BABAA -1 lower 0.04097 8.072e-05 8.072e-03 2.119e-03
  BABAA -1 upper 0.04315 4.815e-33 4.815e-31 1.331e-31
all good
```
